# Why potential fitting poorly determines the silicon charge in a tetrahedron: test program

```python
"""
Result under test: moving charge delta from each of four tetrahedral oxygens
to the central silicon changes the outside potential only from octupole order,
  dphi = -k delta (20/sqrt 3) d^3 xyz/r^7 + (hexadecapole and higher),
so a fit of atomic charges to the potential determines the Si charge poorly.
Symbols: d Si-O distance (nm), R radius of the fitting sphere (nm),
delta charge given by each O (units of e), k = e/(4 pi eps0) in V nm.
Charges are in e, potentials in V, lengths in nm. Site order: Si, O, O, O, O.
"""
import numpy as np
from scipy import constants as const
from scipy.linalg import null_space
from scipy.spatial.distance import cdist
from scipy.special import erfc, eval_legendre
from pyscf import gto, scf, df

k = const.e / (4 * np.pi * const.epsilon_0) * 1e9
d, R, delta = 0.16, 0.45, 0.1
TET = np.array([[1, 1, 1], [1, -1, -1], [-1, 1, -1], [-1, -1, 1]]) / np.sqrt(3)
sites = np.vstack([np.zeros(3), d * TET])
soft = np.array([4.0, -1, -1, -1, -1])
polar = np.array([0.0, 1, 1, -1, -1])


def design(points, centres):
    """Potential at each point of a unit charge on each centre."""
    return k / cdist(points, centres)


def sphere_rule(n):
    """Product quadrature on the unit sphere; weights sum to one."""
    c, w = np.polynomial.legendre.leggauss(n)
    f = np.arange(2 * n) * np.pi / n
    c2, f2 = np.meshgrid(c, f, indexing="ij")
    s2 = np.sqrt(1 - c2**2)
    pts = np.stack([s2 * np.cos(f2), s2 * np.sin(f2), c2], -1).reshape(-1, 3)
    return pts, np.repeat(w / 2, 2 * n) / (2 * n)


def spiral(n):
    """Nearly uniform points on the unit sphere."""
    i = np.arange(n) + 0.5
    z = 1 - 2 * i / n
    f = np.pi * (1 + np.sqrt(5)) * i
    s = np.sqrt(1 - z**2)
    return np.stack([s * np.cos(f), s * np.sin(f), z], -1)


def fit(A, b, G, g):
    """Least squares with linear constraints G q = g; also the covariance."""
    n, m = A.shape[1], G.shape[0]
    K = np.block([[A.T @ A, G.T], [G, np.zeros((m, m))]])
    inv = np.linalg.inv(K)
    return (inv @ np.concatenate([A.T @ b, g]))[:n], inv[:n, :n]


unit, weight = sphere_rule(24)
root_w = np.sqrt(weight)[:, None]


def rms_on_sphere(radius, centres, charges):
    v = design(radius * unit, centres) @ charges
    return np.sqrt(weight @ v**2)


# ---- Multipoles of the transfer, from their definitions, and uniqueness
dipole = soft @ sites
second = np.einsum("i,ia,ib->ab", soft, sites, sites)
quadrupole = 3 * second - np.trace(second) * np.eye(3)
assert abs(soft.sum()) < 1e-12 and np.abs(dipole).max() < 1e-14
assert np.abs(quadrupole).max() < 1e-14 and abs(np.trace(second)) > 0.05
free = null_space(np.vstack([np.ones(5), sites.T / d]))
assert free.shape[1] == 1
assert abs(abs(free[:, 0] @ soft) / np.sqrt(20) - 1) < 1e-12

# ---- Far potential: direct Coulomb sum against octupole + hexadecapole
u = np.array([0.5, 0.7, -0.3])
u /= np.linalg.norm(u)


def far_terms(r):
    octu = -k * delta * 20 / np.sqrt(3) * d**3 * np.prod(u) / r**4
    hexa = -k * delta * d**4 / r**5 * (7 / 3 - 35 / 9 * np.sum(u**4))
    return octu, hexa


def direct(r):
    return (design(r * u[None, :], sites) @ (delta * soft))[0]


r_far = 40 * d
assert abs(direct(r_far) / sum(far_terms(r_far)) - 1) < 1e-4
slope = np.log(direct(2 * r_far) / direct(r_far)) / np.log(2)
assert abs(slope + 4) < 0.05

# ---- Sphere averages: quadrature against Legendre series
ell = np.arange(1, 41)
P = eval_legendre(ell, -1 / 3)
c_soft = 4 * (1 + 3 * P) / (2 * ell + 1)
c_polar = 4 * (1 - P) / (2 * ell + 1)


def series_rms(coef, radius):
    return k * np.sqrt(np.sum(coef * (d / radius) ** (2 * ell)) / radius**2)


s_soft, s_polar = series_rms(c_soft, R), series_rms(c_polar, R)
assert abs(rms_on_sphere(R, sites, soft) / s_soft - 1) < 1e-8
assert abs(rms_on_sphere(R, sites, polar) / s_polar - 1) < 1e-8
lead_soft = k * np.sqrt(80 / 63) * d**3 / R**4
assert abs(rms_on_sphere(6.0, sites, soft)
           / (k * np.sqrt(80 / 63) * d**3 / 6.0**4) - 1) < 5e-3

# ---- Spectrum of the charge-constrained normal matrix
Z = null_space(np.ones((1, 5)))


def stiffness(radius):
    B = root_w * design(radius * unit, sites) @ Z
    return np.linalg.svd(B, compute_uv=False)[::-1]


sv = stiffness(R)
assert abs(sv[0] / (s_soft / np.sqrt(20)) - 1) < 1e-7
assert np.allclose(sv[1:], s_polar / 2, rtol=1e-7)
sv_far = stiffness(4.0)
assert abs(sv_far[0] / sv_far[1] * np.sqrt(7) * (4.0 / d) ** 2 - 1) < 0.01

# ---- Random error of fitted charges: simulated fits against formula
n_pts, sigma, trials = 400, 0.02, 4000
A = design(R * spiral(n_pts), sites)
one = np.ones((1, 5))
_, cov = fit(A, np.zeros(n_pts), one, np.zeros(1))
noise = np.random.default_rng(7).normal(0, sigma, (n_pts, trials))
simulated = (cov @ A.T @ noise).std(axis=1)
sd_si = 4 * sigma / (np.sqrt(n_pts) * s_soft)
sd_o = sigma / np.sqrt(n_pts) * np.sqrt(1 / s_soft**2 + 3 / s_polar**2)
assert abs(simulated[0] / sd_si - 1) < 0.06
assert abs(simulated[1:].mean() / sd_o - 1) < 0.06
sd_si_lead = np.sqrt(12.6) * sigma * R**4 / (np.sqrt(n_pts) * k * d**3)

# ---- Bias from omitted outward dipoles on the oxygens
p_o = 0.002


def fitted_bias(radius):
    pts = radius * unit
    v = np.zeros(len(pts))
    for n in TET:
        x = pts - d * n
        v += k * p_o * (x @ n) / np.linalg.norm(x, axis=1) ** 3
    q, _ = fit(root_w * design(pts, sites), root_w[:, 0] * v, one, np.zeros(1))
    return q[0]


terms = c_soft * (d / R) ** (2 * ell)
bias_series = -4 * p_o / d * np.sum(ell * terms) / np.sum(terms)
bias_near = fitted_bias(R)
assert abs(bias_near / bias_series - 1) < 1e-6
assert abs(fitted_bias(3.0) / (-12 * p_o / d) - 1) < 0.01

# ---- One Si-O bond turned by a small angle
theta = np.radians(2.0)
side = np.array([1.0, -1.0, 0.0]) / np.sqrt(2)
bent = sites.copy()
bent[1] = d * (np.cos(theta) * TET[0] + np.sin(theta) * side)
p_bent = 2 * delta * d * np.sin(theta / 2)
assert abs(rms_on_sphere(20.0, bent, delta * soft)
           / (k * p_bent / np.sqrt(3) / 20.0**2) - 1) < 0.02
extra = design(R * unit, bent) - design(R * unit, sites)
rms_bent = np.sqrt(weight @ (extra @ (delta * soft)) ** 2)
r_cross = np.sqrt(np.sqrt(3 * 80 / 63) * delta * d**3 / p_bent)

# ---- Periodic ideal cristobalite: Ewald sum against sum over tetrahedra
a = 8 * d / np.sqrt(3)
fcc = a * np.array([[0, 0, 0], [0, .5, .5], [.5, 0, .5], [.5, .5, 0]])
si_a, si_b = fcc, fcc + a / 4
oxy = (fcc[:, None, :] + d * TET[None, :, :]).reshape(-1, 3)
cell = np.vstack([si_a, si_b, oxy])
cell_q = delta * np.array([4.0] * 8 + [-2.0] * 16)
assert abs(cell_q.sum()) < 1e-12


def triples(n):
    g = np.arange(-n, n + 1)
    return np.stack(np.meshgrid(g, g, g, indexing="ij"), -1).reshape(-1, 3)


def ewald(point):
    alpha = 5 / a
    total = 0.0
    for shift in a * triples(2):
        r = np.linalg.norm(point - cell - shift, axis=1)
        total += np.sum(cell_q * erfc(alpha * r) / r)
    m = triples(10)
    kv = 2 * np.pi / a * m[np.any(m != 0, axis=1)]
    k2 = np.sum(kv**2, axis=1)
    phase = np.cos(kv @ (point - cell).T) @ cell_q
    total += 4 * np.pi / a**3 * np.sum(np.exp(-k2 / (4 * alpha**2)) / k2 * phase)
    return k * total


def tetrahedron_sum(point):
    total = 0.0
    shifts = a * triples(12)
    for base, sign in ((si_a, 1), (si_b, -1)):
        x = point - (shifts[:, None, :] + base[None, :, :]).reshape(-1, 3)
        r = np.linalg.norm(x, axis=1)
        x, r = x[r < 11 * a], r[r < 11 * a]
        total += np.sum(4 / r)
        for n in TET:
            total -= np.sum(1 / np.linalg.norm(x - sign * d * n, axis=1))
    return k * delta * total


density = 8 / a**3
offset = 4 * np.pi * k * 4 * delta * d**2 * density / 6
void, window = a * np.full(3, 0.5), a * np.full(3, 0.625)
ew = [ewald(x) for x in (void, window)]
ts = [tetrahedron_sum(x) for x in (void, window)]
for e_val, t_val in zip(ew, ts):
    assert abs(e_val - (t_val - offset)) < 1e-3

# ---- Si(OH)4: Hartree-Fock potential fitted by atomic charges
oh, angle = 0.096, np.radians(116.0)
s4 = np.array([[0, -1, 0], [1, 0, 0], [0, 0, -1]])
o1 = d * TET[0]
h1 = o1 + oh * (-np.cos(angle) * TET[0] + np.sin(angle) * side)
ops = [np.linalg.matrix_power(s4, j) for j in range(4)]
atoms = np.array([np.zeros(3)] + [g @ o1 for g in ops] + [g @ h1 for g in ops])
names = ["Si"] + ["O"] * 4 + ["H"] * 4
mol = gto.M(atom=[(s, tuple(10 * x)) for s, x in zip(names, atoms)],
            basis="6-31g*", unit="Angstrom", verbose=0)
mf = scf.RHF(mol)
mf.kernel()
assert mf.converged
dm = mf.make_rdm1()
bohr = const.physical_constants["Bohr radius"][0] * 1e9
hartree = const.physical_constants["Hartree energy in eV"][0]


def molecular_potential(points):
    x = points / bohr
    v = (1 / cdist(x, mol.atom_coords())) @ mol.atom_charges()
    for i in range(0, len(x), 250):
        probe = gto.fakemol_for_charges(x[i:i + 250])
        v[i:i + 250] -= np.einsum("ijp,ij->p", df.incore.aux_e2(mol, probe), dm)
    return hartree * v


u8, w8 = sphere_rule(8)
v8 = molecular_potential(0.8 * u8)
assert abs(w8 @ v8) < 1e-4 and np.abs(v8).max() > 20 * abs(w8 @ v8)

radius = np.array([{"Si": 0.21, "O": 0.152, "H": 0.12}[s] for s in names])
cloud = []
for scale in (1.4, 1.6, 1.8, 2.0):
    for x0, r0 in zip(atoms, radius):
        pts = x0 + scale * r0 * spiral(60)
        keep = np.all(cdist(pts, atoms) > scale * radius - 1e-9, axis=1)
        cloud.append(pts[keep])
cloud = np.vstack(cloud)
v_mol = molecular_potential(cloud)
A_mol = design(cloud, atoms)
ones9 = np.ones((1, 9))
q_mol, C_mol = fit(A_mol, v_mol, ones9, np.zeros(1))


def misfit(q):
    return np.sqrt(np.mean((A_mol @ q - v_mol) ** 2))


rms0 = misfit(q_mol)
curv = 1 / np.sqrt(len(cloud) * np.diag(C_mol))
interval = rms0 * np.sqrt(1.1**2 - 1) / curv
force = 0.4
pick = np.vstack([ones9, np.eye(9)[0]])
q_forced, _ = fit(A_mol, v_mol, pick, np.array([0.0, q_mol[0] + force]))
rms_forced = misfit(q_forced)
assert abs(rms_forced / np.hypot(rms0, force * curv[0]) - 1) < 1e-6
assert interval[0] > interval[1:].max()

# ---- Numbers for the text
kT = const.k * 300 / const.e
print(f"Coulomb constant k = {k:.5f} V nm per e")
print(f"Si-O distance d = {d:.3f} nm; sphere radius R = {R:.3f} nm")
print(f"charge given by each O = {delta:.2f} e; gained by Si = {4*delta:.2f} e")
print(f"far-field slope d ln|phi|/d ln r = {slope:.4f}")
print(f"bare monopole of the Si change at R = {k*4*delta/R:.4f} V")
print(f"rms change at R, octupole only = {1e3*delta*lead_soft:.3f} mV")
print(f"rms change at R, all multipoles = {1e3*delta*s_soft:.3f} mV")
print(f"thermal energy at 300 K = {1e3*kT:.2f} meV")
print(f"soft-mode stiffness (unit vector) = {sv[0]:.4f} V per e")
print(f"dipolar stiffness (unit vector) = {sv[1]:.4f} V per e")
print(f"stiffness ratio at R = {sv[0]/sv[1]:.5f}")
print(f"leading-order stiffness ratio = {(d/R)**2/np.sqrt(7):.5f}")
print(f"random fit: N = {n_pts} points, sigma = {1e3*sigma:.1f} mV")
print(f"sd of Si charge, formula = {sd_si:.5f} e")
print(f"sd of Si charge, simulated = {simulated[0]:.5f} e")
print(f"sd of Si charge, octupole only = {sd_si_lead:.5f} e")
print(f"sd of O charge, formula = {sd_o:.5f} e")
print(f"omitted outward O dipole = {p_o:.4f} e nm")
print(f"Si charge bias at R = {bias_near:.4f} e")
print(f"Si charge bias, distant limit = {-12*p_o/d:.4f} e")
print(f"bond turned by {np.degrees(theta):.1f} deg: dipole = {p_bent:.6f} e nm")
print(f"rms potential added by the turn at R = {1e3*rms_bent:.3f} mV")
print(f"dipole overtakes octupole beyond = {r_cross:.3f} nm")
print(f"cristobalite cell edge = {a:.4f} nm")
print(f"tetrahedra per volume = {density:.3f} per nm^3")
print(f"periodic offset = {offset:.5f} V")
print(f"void centre: Ewald = {ew[0]:.5f} V; tetrahedra = {ts[0]:.5f} V")
print(f"window centre: Ewald = {ew[1]:.5f} V; tetrahedra = {ts[1]:.5f} V")
print(f"Si(OH)4: O-H = {oh:.3f} nm; Si-O-H = {np.degrees(angle):.1f} deg")
print(f"Si(OH)4 RHF/6-31G* energy = {mf.e_tot:.6f} hartree")
print(f"surface points = {len(cloud)}")
print(f"rms molecular potential there = {np.sqrt(np.mean(v_mol**2)):.4f} V")
print(f"fitted charge Si = {q_mol[0]:.4f} e")
print(f"fitted charge O (mean) = {q_mol[1:5].mean():.4f} e")
print(f"fitted charge H (mean) = {q_mol[5:].mean():.4f} e")
print(f"rms misfit at optimum = {1e3*rms0:.3f} mV")
print(f"misfit, Si forced up by {force:.1f} e = {1e3*rms_forced:.3f} mV")
print(f"O mean after forcing = {q_forced[1:5].mean():.4f} e")
print(f"H mean after forcing = {q_forced[5:].mean():.4f} e")
print(f"10 % misfit interval, Si = +/- {interval[0]:.4f} e")
print(f"10 % misfit interval, O (mean) = +/- {interval[1:5].mean():.4f} e")
print(f"10 % misfit interval, H (mean) = +/- {interval[5:].mean():.4f} e")
print("no test failed")
```

Printed output:

```
Coulomb constant k = 1.43996 V nm per e
Si-O distance d = 0.160 nm; sphere radius R = 0.450 nm
charge given by each O = 0.10 e; gained by Si = 0.40 e
far-field slope d ln|phi|/d ln r = -3.9934
bare monopole of the Si change at R = 1.2800 V
rms change at R, octupole only = 16.208 mV
rms change at R, all multipoles = 16.583 mV
thermal energy at 300 K = 25.85 meV
soft-mode stiffness (unit vector) = 0.0371 V per e
dipolar stiffness (unit vector) = 0.7881 V per e
stiffness ratio at R = 0.04705
leading-order stiffness ratio = 0.04778
random fit: N = 400 points, sigma = 20.0 mV
sd of Si charge, formula = 0.02412 e
sd of Si charge, simulated = 0.02387 e
sd of Si charge, octupole only = 0.02468 e
sd of O charge, formula = 0.00613 e
omitted outward O dipole = 0.0020 e nm
Si charge bias at R = -0.1523 e
Si charge bias, distant limit = -0.1500 e
bond turned by 2.0 deg: dipole = 0.000558 e nm
rms potential added by the turn at R = 2.590 mV
dipole overtakes octupole beyond = 1.196 nm
cristobalite cell edge = 0.7390 nm
tetrahedra per volume = 19.822 per nm^3
periodic offset = 0.61214 V
void centre: Ewald = -0.17453 V; tetrahedra = 0.43762 V
window centre: Ewald = -0.19415 V; tetrahedra = 0.41799 V
Si(OH)4: O-H = 0.096 nm; Si-O-H = 116.0 deg
Si(OH)4 RHF/6-31G* energy = -590.879278 hartree
surface points = 506
rms molecular potential there = 0.4631 V
fitted charge Si = 1.4982 e
fitted charge O (mean) = -0.8753 e
fitted charge H (mean) = 0.5007 e
rms misfit at optimum = 21.899 mV
misfit, Si forced up by 0.4 e = 42.572 mV
O mean after forcing = -0.9818 e
H mean after forcing = 0.5072 e
10 % misfit interval, Si = +/- 0.1100 e
10 % misfit interval, O (mean) = +/- 0.0367 e
10 % misfit interval, H (mean) = +/- 0.0168 e
no test failed
```
